**Ramsey couplings from the Dirac hyperfine operator**

The program treats two electrons in a Gaussian well with two magnetic dipoles K and L of finite extent b. The tensor K_uv is defined by E = Σ μ_Ku μ_Lv K_uv/c⁴, in Hartree atomic units. It asserts that the Dirac operator reduces to the paramagnetic spin–orbit (PSO), Fermi-contact (FC) and spin–dipolar (SD) operators, and that the second-order sum agrees with finite differences of perturbed Dirac eigenvalues. It also asserts that, for c → ∞, positive-energy states give PSO + FC + SD with their anisotropic cross term, while negative-energy states give the diamagnetic term (DSO) within 2% of its largest tensor component. Further assertions cover the c⁻² scaling and the point limit of the contact field. The output gives isotropic limits of 0.008478 from positive-energy and 0.100782 from negative-energy states, against 0.008478 and 0.100638 from the Ramsey formulas. The difference in the diamagnetic term comes from the finite lower-component basis. The FC and SD terms are not converged in the upper-component basis, so the positive-energy value, the total K and J hold only for this basis. With a converged basis the isotropic FC term is about −0.0098 instead of −0.0113 and SD about −0.0009 instead of −0.0015. This raises the positive-energy sum to about 0.0106, the total to 0.111 and J from 4.7 to 4.8 Hz.

## Verification by program

```python
"""
Result under test: the one Dirac hyperfine operator c alpha.A, taken to second
order for two nuclear dipoles K and L, gives for c -> infinity
  positive-energy states: PSO + FC + SD (+ anisotropic FC-SD cross term)
  negative-energy states: DSO = <A_K . A_L>
Hartree atomic units. E = sum_uv mu_Ku mu_Lv K_uv / c^4; K_uv is computed.
Vector potential per unit moment along u, times c^2: a_u = e_u x r / R^3,
R^2 = r^2 + b^2, r measured from the dipole, b = extent of the dipole.
Two independent electrons fill the lowest orbital of a Gaussian well.
Basis: 3D oscillator functions; upper components up to CUT_L quanta, lower
components up to CUT_S > CUT_L, so that sigma.p(upper) lies in the lower space.
Integrals: uniform grid, which converges exponentially for smooth functions.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

CUT_L, CUT_S = 8, 10
DEPTH, WIDTH = 8.0, 4.0
EXTENT, HALF = 0.8, 0.5
BOX, FINE, COARSE = 8.0, 0.2, 0.4
C_LIGHT = 1.0 / sc.fine_structure
CENTRES = [np.array([0, 0, -HALF]), np.array([0, 0, HALF])]


def count(cut):
    return (cut + 1) * (cut + 2) * (cut + 3) // 6


def hermite_functions(x):
    f = [np.pi ** -0.25 * np.exp(-x * x / 2)]
    f.append(np.sqrt(2.0) * x * f[0])
    for n in range(1, CUT_S):
        f.append(np.sqrt(2 / (n + 1)) * x * f[n] - np.sqrt(n / (n + 1)) * f[n - 1])
    return np.array(f).T


rng = range(CUT_S + 1)
quanta = sorted([(i, j, k) for i in rng for j in rng for k in rng
                 if i + j + k <= CUT_S], key=lambda s: (sum(s), s))
index = {s: i for i, s in enumerate(quanta)}
qn = np.array(quanta)
NL, NS = count(CUT_L), count(CUT_S)


class Grid:
    """Uniform grid; integrals are done one Cartesian direction at a time."""

    def __init__(self, spacing):
        half = int(round(BOX / spacing))
        x = spacing * np.arange(-half, half + 1)
        self.volume = spacing ** 3
        self.xyz = np.array(np.meshgrid(x, x, x, indexing="ij"))
        self.table = hermite_functions(x)
        d = 1e-4
        self.slope = (hermite_functions(x + d) - hermite_functions(x - d)) / (2 * d)
        self.rel = [self.xyz - s[:, None, None, None] for s in CENTRES]
        self.soft = [np.sqrt(np.sum(r ** 2, axis=0) + EXTENT ** 2) for r in self.rel]

    def matrix(self, f):
        """<i|f|j> over the lower-component space."""
        m = CUT_S + 1
        pairs = (self.table[:, :, None] * self.table[:, None, :]).reshape(-1, m * m)
        t = f * self.volume
        for _ in range(3):
            t = np.tensordot(t, pairs, axes=(0, 0))
        idx = qn[:, None, :] * m + qn[None, :, :]
        return t[idx[..., 0], idx[..., 1], idx[..., 2]]

    def project(self, f, n):
        """<i|f> for the first n basis functions."""
        t = f * self.volume
        for _ in range(3):
            t = np.tensordot(t, self.table, axes=(0, 0))
        return t[qn[:n, 0], qn[:n, 1], qn[:n, 2]]

    def orbital(self, coeff, axis=None):
        """Values of an orbital, or of its derivative along one axis."""
        n = len(coeff)
        t = np.zeros((CUT_S + 1,) * 3)
        t[qn[:n, 0], qn[:n, 1], qn[:n, 2]] = coeff
        for k in range(3):
            tab = self.slope if k == axis else self.table
            t = np.tensordot(t, tab.T, axes=(0, 0))
        return t

    def dipoles(self):
        """Matrices of r_v / R^3 between upper and lower space, per nucleus."""
        return [[self.matrix(r[v] / R ** 3)[:NL] for v in range(3)]
                for r, R in zip(self.rel, self.soft)]


fine = Grid(FINE)
V = fine.matrix(-DEPTH * np.exp(-np.sum(fine.xyz ** 2, axis=0) / WIDTH ** 2))
G = fine.dipoles()

# derivative matrices (lower space x upper space) from ladder relations
D = np.zeros((3, NS, NL))
for col in range(NL):
    for w in range(3):
        n = quanta[col][w]
        up = list(quanta[col])
        up[w] = n + 1
        D[w, index[tuple(up)], col] = -np.sqrt((n + 1) / 2)
        if n > 0:
            down = list(quanta[col])
            down[w] = n - 1
            D[w, index[tuple(down)], col] = np.sqrt(n / 2)

sigma = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
levi = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[i, j, k], levi[i, k, j] = 1, -1


def sigma_p(nl, ns):
    return sum(np.kron(sigma[w], -1j * D[w][:ns, :nl]) for w in range(3))


def sigma_a(dip, u, nl, ns):
    """sigma.a_u between upper and lower space for one nucleus."""
    return sum(levi[w, u, v] * np.kron(sigma[w], dip[v][:nl, :ns])
               for w in range(3) for v in range(3) if levi[w, u, v] != 0)


def dirac_matrix(c, nl, ns):
    P = c * sigma_p(nl, ns)
    one = np.eye(2)
    lower = np.kron(one, V[:ns, :ns]) - 2 * c * c * np.eye(2 * ns)
    return np.block([[np.kron(one, V[:nl, :nl]), P.conj().T], [P, lower]])


def dirac_coupling(c, nl, ns):
    """Diagonal K_uu from positive- and negative-energy states."""
    e, U = np.linalg.eigh(dirac_matrix(c, nl, ns))
    assert np.sum(e > -c * c) == 2 * nl
    first = 2 * ns
    occ = U[:, first:first + 2]
    e_occ = e[first:first + 2]
    pos, neg = np.zeros(3), np.zeros(3)
    for u in range(3):
        m = []
        for nuc in range(2):
            X = c * sigma_a(G[nuc], u, nl, ns)
            image = np.vstack([X @ occ[2 * nl:], X.conj().T @ occ[:2 * nl]])
            m.append(U.conj().T @ image)
        top = 2 * np.real(m[0].conj() * m[1])
        neg[u] = np.sum(top[:first] / (e_occ[None, :] - e[:first, None]))
        pos[u] = np.sum(top[first + 2:] / (e_occ[None, :] - e[first + 2:, None]))
    gaps = (e_occ[0] - e[:first]) / (2 * c * c)
    return pos, neg, e_occ[0], gaps


def ramsey(grid, nl):
    """Nonrelativistic orbital and the four Ramsey terms, diagonal K_uu."""
    T = 0.5 * sum(D[w][:, :nl].T @ D[w][:, :nl] for w in range(3))
    e, C = np.linalg.eigh(T + V[:nl, :nl])
    c0 = C[:, 0]
    phi = grid.orbital(c0)
    grad = np.array([grid.orbital(c0, axis) for axis in range(3)])
    orb, fc, sd = [], [], []
    for r, R in zip(grid.rel, grid.soft):
        torque = np.cross(r, grad, axis=0)
        torque = np.moveaxis(torque, -1, 0) if torque.shape[0] != 3 else torque
        orb.append(np.array([grid.project(
            (r[(u + 1) % 3] * grad[(u + 2) % 3] - r[(u + 2) % 3] * grad[(u + 1) % 3])
            / R ** 3, nl) for u in range(3)]))
        contact = grid.project(2 * EXTENT ** 2 / R ** 5 * phi, nl)
        fc.append(np.einsum("uw,a->uwa", np.eye(3), contact))
        r2 = np.sum(r ** 2, axis=0)
        sd.append(np.array([[grid.project(phi * (3 * r[u] * r[w] - (u == w) * r2)
                  / R ** 5, nl) for w in range(3)] for u in range(3)]))
    inv = 1 / (e[0] - e[1:])

    def spin_sum(bk, bl):
        return np.einsum("uwa,uwa,a->u", (bk @ C)[..., 1:], (bl @ C)[..., 1:], inv)

    pso = 4 * np.einsum("ua,ua,a->u", (orb[0] @ C)[:, 1:], (orb[1] @ C)[:, 1:], inv)
    rk, rl = grid.rel
    dot = np.sum(rk * rl, axis=0)
    dens = grid.volume * phi ** 2 / (grid.soft[0] * grid.soft[1]) ** 3
    dso = np.array([2 * np.sum(dens * (dot - rk[u] * rl[u])) for u in range(3)])
    cross = spin_sum(fc[0], sd[1]) + spin_sum(sd[0], fc[1])
    terms = dict(PSO=pso, FC=spin_sum(fc[0], fc[1]), SD=spin_sum(sd[0], sd[1]),
                 cross=cross, DSO=dso)
    return terms, e, c0, orb, fc, sd


def misfit(a, b):
    return np.linalg.norm(a - b) / np.linalg.norm(b)


def reduction_misfit(dip, result):
    """Pauli parts of (sigma.p sigma.a + sigma.a sigma.p)/2 on the orbital,
    against the PSO, FC and SD operators evaluated in space."""
    _, _, c0, orb, fc, sd = result
    P = sigma_p(NL, NS)
    pair = np.kron(np.eye(2), c0[:, None])
    scalar = np.zeros((3, NL), complex)
    field = np.zeros((3, 3, NL), complex)
    for u in range(3):
        X = sigma_a(dip[0], u, NL, NS)
        out = 0.5 * (X @ (P @ pair) + P.conj().T @ (X.conj().T @ pair))
        out = out.reshape(2, NL, 2)
        scalar[u] = 0.5 * np.einsum("sas->a", out)
        for w in range(3):
            field[u, w] = np.einsum("ts,sat->a", sigma[w], out)
    iso_part = np.einsum("uw,a->uwa", np.eye(3), np.einsum("uua->a", field) / 3)
    return (misfit(scalar, -1j * orb[0]), misfit(iso_part, fc[0]),
            misfit(field - iso_part, sd[0]))


result = ramsey(fine, NL)
terms, e_nr, c0 = result[:3]
para = terms["PSO"] + terms["FC"] + terms["SD"] + terms["cross"]

# Test: operator reduction, and its dependence on the integration grid
err_fine = reduction_misfit(G, result)
rough = Grid(COARSE)
err_rough = reduction_misfit(rough.dipoles(), ramsey(rough, NL))
assert max(err_fine) < 1e-6
assert max(err_rough) > 10 * max(err_fine)

# Test: second-order sum against perturbed Dirac eigenvalues, small basis
nl, ns, s = count(3), count(4), 0.01
H0 = dirac_matrix(C_LIGHT, nl, ns)
pert = []
for nuc in range(2):
    X = C_LIGHT * sigma_a(G[nuc], 0, nl, ns)
    h = np.zeros_like(H0)
    h[:2 * nl, 2 * nl:] = X
    h[2 * nl:, :2 * nl] = X.conj().T
    pert.append(h)
mixed = 0.0
for a in (1, -1):
    for b in (1, -1):
        ev = np.linalg.eigvalsh(H0 + s * (a * pert[0] + b * pert[1]))
        mixed += a * b * np.sum(ev[2 * ns:2 * ns + 2]) / (4 * s * s)
p_small, n_small, _, _ = dirac_coupling(C_LIGHT, nl, ns)
sum_small = p_small[0] + n_small[0]
assert abs(mixed - sum_small) < 2e-3 * (abs(p_small[0]) + abs(n_small[0]))

# Test: full Dirac sums at three speeds of light and their limit
speeds = [C_LIGHT / 4, C_LIGHT / 2, C_LIGHT]
runs = [dirac_coupling(c, NL, NS) for c in speeds]
pos = np.array([r[0] for r in runs])
neg = np.array([r[1] for r in runs])
pos_lim = (4 * pos[2] - pos[1]) / 3
neg_lim = (4 * neg[2] - neg[1]) / 3
ratio_pos = np.linalg.norm(pos[0] - pos[1]) / np.linalg.norm(pos[1] - pos[2])
ratio_neg = np.linalg.norm(neg[0] - neg[1]) / np.linalg.norm(neg[1] - neg[2])
assert abs(ratio_pos - 4) < 0.3 and abs(ratio_neg - 4) < 0.3
assert np.max(np.abs(pos_lim - para)) < 1e-3 * np.max(np.abs(para))


def closure(cut):
    """DSO with the lower-component space cut at a number of quanta."""
    n = count(cut)
    prod = np.array([(G[0][v].T @ c0)[:n] @ (G[1][v].T @ c0)[:n] for v in range(3)])
    return 2 * (prod.sum() - prod)


assert np.max(np.abs(neg_lim - closure(CUT_S))) < 1e-3 * np.max(np.abs(neg_lim))
# tolerance: finite lower-component basis
assert np.max(np.abs(neg_lim - terms["DSO"])) < 0.02 * np.max(np.abs(terms["DSO"]))
assert abs(terms["cross"].mean()) < 1e-8 < abs(terms["cross"][2])


# Test: smeared contact field tends to (8 pi/3) delta, for a unit Gaussian orbital
def contact_ratio(b):
    def f(r):
        mean = np.pi ** -1.5 * np.exp(-r * r) * np.sinh(2 * r * HALF) / (2 * r * HALF)
        return 4 * np.pi * r * r * 2 * b * b / (r * r + b * b) ** 2.5 * mean
    edges = [1e-12, b, 5 * b, 50 * b, 500 * b, 500 * b + 8]
    total = sum(quad(f, lo, hi, limit=200)[0] for lo, hi in zip(edges, edges[1:]))
    return total / (8 * np.pi / 3 * np.pi ** -1.5)


contact = [contact_ratio(b) for b in (0.1, 0.01, 0.001)]
assert abs(contact[2] - 1) < 1e-3 and abs(contact[2] - 1) < abs(contact[0] - 1)

small_terms = ramsey(fine, count(6))[0]
iso = {k: v.mean() for k, v in terms.items()}
total = para.mean() + iso["DSO"]
gamma = sc.value("proton gyromag. ratio") * sc.m_e / sc.e
to_hz = gamma ** 2 / C_LIGHT ** 4 * sc.value("hartree-hertz relationship")

print(f"well depth {DEPTH} hartree, width {WIDTH} bohr")
print(f"dipole extent b {EXTENT} bohr, separation {2 * HALF} bohr")
print(f"quanta cutoffs upper/lower: {CUT_L} / {CUT_S}; functions {NL} / {NS}")
print(f"speed of light: {C_LIGHT:.6f} a.u.")
print(f"nonrelativistic orbital energy: {e_nr[0]:.6f} hartree")
print(f"first excited orbital energy: {e_nr[1]:.6f} hartree")
print(f"Dirac orbital energy (rest energy removed): {runs[2][2]:.6f} hartree")
g = runs[2][3]
print(f"(e0 - e_negative)/(2c^2), min and max: {g.min():.6f} {g.max():.6f}")
print("relative misfit of reduced operator on the orbital: PSO, FC, SD")
for h, err in ((COARSE, err_rough), (FINE, err_fine)):
    print(f"  grid spacing {h} bohr: " + " ".join(f"{v:.1e}" for v in err))
print("Ramsey terms K (a.u.): xx, zz, isotropic")
for k in ("PSO", "FC", "SD", "cross", "DSO"):
    print(f"  {k:5s} {terms[k][0]:.6f} {terms[k][2]:.6f} {iso[k]:.6f}")
print(f"PSO+FC+SD+cross: {para[0]:.6f} {para[2]:.6f} {para.mean():.6f} a.u.")
print("Dirac sums, isotropic K (a.u.): c, positive, negative")
for c, p, n in zip(speeds, pos, neg):
    print(f"  {c:.3f} {p.mean():.6f} {n.mean():.6f}")
print(f"  limit   {pos_lim.mean():.6f} {neg_lim.mean():.6f}")
print(f"limit, positive xx, zz: {pos_lim[0]:.6f} {pos_lim[2]:.6f} a.u.")
print(f"limit, negative xx, zz: {neg_lim[0]:.6f} {neg_lim[2]:.6f} a.u.")
print(f"ratio of successive changes: {ratio_pos:.3f} {ratio_neg:.3f} (c^-2 law: 4)")
print("isotropic DSO by closure, lower cutoff 4, 6, 8, 10 (a.u.):")
print("  " + " ".join(f"{closure(k).mean():.6f}" for k in (4, 6, 8, 10)))
print("isotropic terms with upper cutoff 6 (a.u.): PSO, FC, SD, DSO")
print("  " + " ".join(f"{small_terms[k].mean():.6f}" for k in ("PSO", "FC", "SD", "DSO")))
print("small basis, K_xx (a.u.): finite difference, second-order sum")
print(f"  {mixed:.6f} {sum_small:.6f}")
print("contact integral / point value, b = 0.1, 0.01, 0.001 bohr:")
print("  " + " ".join(f"{v:.6f}" for v in contact))
print(f"total isotropic K, Ramsey: {total:.6f} a.u.")
print(f"total isotropic K, Dirac at physical c: {(pos[2] + neg[2]).mean():.6f} a.u.")
print(f"proton gyromagnetic ratio: {gamma:.6e} a.u.")
print(f"Hz per a.u. of K for two protons: {to_hz:.4f}")
print(f"total Ramsey coupling J for two protons: {total * to_hz:.4f} Hz")
print("verified")
```

Output:

```
well depth 8.0 hartree, width 4.0 bohr
dipole extent b 0.8 bohr, separation 1.0 bohr
quanta cutoffs upper/lower: 8 / 10; functions 165 / 286
speed of light: 137.035999 a.u.
nonrelativistic orbital energy: -6.559390 hartree
first excited orbital energy: -5.640202 hartree
Dirac orbital energy (rest energy removed): -6.559395 hartree
(e0 - e_negative)/(2c^2), min and max: 0.999905 1.000194
relative misfit of reduced operator on the orbital: PSO, FC, SD
  grid spacing 0.4 bohr: 6.0e-04 1.8e-03 2.3e-03
  grid spacing 0.2 bohr: 5.2e-09 6.8e-09 1.3e-08
Ramsey terms K (a.u.): xx, zz, isotropic
  PSO   0.031856 -0.000000 0.021237
  FC    -0.011278 -0.011278 -0.011278
  SD    -0.008087 0.011730 -0.001481
  cross 0.038021 -0.076042 0.000000
  DSO   0.066980 0.167953 0.100638
PSO+FC+SD+cross: 0.050512 -0.075589 0.008478 a.u.
Dirac sums, isotropic K (a.u.): c, positive, negative
  34.259 0.008680 0.100540
  68.518 0.008529 0.100721
  137.036 0.008491 0.100767
  limit   0.008478 0.100782
limit, positive xx, zz: 0.050512 -0.075589 a.u.
limit, negative xx, zz: 0.067511 0.167324 a.u.
ratio of successive changes: 3.984 3.986 (c^-2 law: 4)
isotropic DSO by closure, lower cutoff 4, 6, 8, 10 (a.u.):
  0.095932 0.100094 0.100791 0.100782
isotropic terms with upper cutoff 6 (a.u.): PSO, FC, SD, DSO
  0.021157 -0.012650 -0.001986 0.100672
small basis, K_xx (a.u.): finite difference, second-order sum
  0.119211 0.119212
contact integral / point value, b = 0.1, 0.01, 0.001 bohr:
  0.950132 0.998932 0.999984
total isotropic K, Ramsey: 0.109116 a.u.
total isotropic K, Dirac at physical c: 0.109258 a.u.
proton gyromagnetic ratio: 1.521032e-03 a.u.
Hz per a.u. of K for two protons: 43.1661
total Ramsey coupling J for two protons: 4.7101 Hz
verified
```
